\section*{Magnetic field at which cyclotron frequency times quantum lifetime reaches one}

\section{The decision and the quick estimate}

A magnetotransport calculation for a two-dimensional electron gas must choose its density of states. At low field a constant will do, and the classical Boltzmann equation gives the Hall response. At higher field the Landau levels must be kept. The field at which their spacing catches up with their width guides this choice. It also gives an experimenter a first scale for the magnet with which to measure the level width; the field actually needed depends as well on temperature, sample uniformity and sensitivity.

Take an electron of mass $m=0.2\,m_e$ whose quantum lifetime is $\tau_q=0.1$ ps. By definition $1/\tau_q$ is the total rate of scattering out of a state, whatever the scattering angle. SI equations are used, with $e>0$ and the electron charge equal to $-e$. The field $B$ is normal to the plane, and the in-plane mass is isotropic.

On a circular orbit of radius $r$ the magnetic force supplies the centripetal force, $evB=mv^2/r$. The angular frequency is therefore
\begin{equation}
\omega_c=\frac{v}{r}=\frac{eB}{m}.
\end{equation}
A level is resolved when the electron turns through an appreciable angle before it scatters. If that angle is taken as one radian, $\omega_c\tau_q=1$ and
\begin{equation}
B_*=\frac{m}{e\tau_q}
=\frac{0.2\times9.11\times10^{-31}\ \mathrm{kg}}
{(1.60\times10^{-19}\ \mathrm{C})(10^{-13}\ \mathrm{s})}
\approx 11.4\ \mathrm{T}.
\label{bstar}
\end{equation}
In scaled form, $B_*\approx5.7\ \mathrm{T}\times(m/m_e)/(\tau_q/\mathrm{ps})$.

The frequency here is angular: $10^{13}$ rad/s, or 1.59 THz in orbits per second. One full orbit per lifetime would need $2\pi B_*=71$ T. The quick argument does not say why a radian should be the right angle, or how strong the Landau structure is at $B_*$. Both questions need the spectrum.

\section{Level spacing and level width}

Choose the vector potential $\mathbf A=(0,Bx)$. For charge $-e$ the kinetic momentum is $\mathbf p+e\mathbf A$. The Hamiltonian does not contain $y$, so the states have the form $e^{iky}\psi(x)$, with
\begin{equation}
H_k=\frac{p_x^2}{2m}+\frac{(\hbar k+eBx)^2}{2m}
=\frac{p_x^2}{2m}+\frac{m\omega_c^2}{2}(x-x_k)^2,
\qquad x_k=-\frac{\hbar k}{eB}.
\end{equation}
The second form follows by taking $eB$ out of the bracket and using $e^2B^2/m=m\omega_c^2$. This is a displaced harmonic oscillator, so
\begin{equation}
E_N=\hbar\omega_c\left(N+\tfrac12\right),\qquad N=0,1,2,\ldots
\end{equation}
for every $k$. In a sample of sides $L_x,L_y$ the centres $x_k$ must lie inside $L_x$, which allows a range $eBL_x/\hbar$ of $k$. The allowed $k$ are $2\pi/L_y$ apart, so each level holds $eB/(2\pi\hbar)$ states per unit area and spin. Dividing by the spacing and counting two spins gives the mean density of states
\begin{equation}
g_0=\frac{2eB}{2\pi\hbar}\,\frac{1}{\hbar\omega_c}=\frac{m}{\pi\hbar^2},
\end{equation}
which is the zero-field value.

Scattering gives the levels a width. Assume that the occupation of a state decays as $e^{-t/\tau_q}$, with a rate independent of energy and field. The amplitude then decays as $e^{-t/2\tau_q}$. At energy offset $\Delta$ from the level, the spectrum is proportional to
\begin{equation}
\int_0^\infty e^{-t/2\tau_q}\cos\frac{\Delta t}{\hbar}\,dt
=\frac{1/(2\tau_q)}{1/(2\tau_q)^2+\Delta^2/\hbar^2}.
\end{equation}
This falls to half its maximum at $\Delta=\pm\hbar/(2\tau_q)$, so the full width at half maximum is $\hbar/\tau_q$. Hence
\begin{equation}
\frac{\text{level spacing}}{\text{full width}}
=\frac{\hbar\omega_c}{\hbar/\tau_q}=\omega_c\tau_q .
\end{equation}
The one-radian condition is thus the condition that spacing equals full width. Diagonalizing $H_k$ on a spatial grid at $B_*$ gives a spacing of 6.582 meV; evaluating the time integral numerically and searching for its half maximum gives a width of 6.582 meV.

\section{How much structure exists at this field}

Let $\varepsilon=E/\hbar\omega_c$ and $h=1/(2\omega_c\tau_q)$, the half-width in units of the spacing. The broadened levels add up to
\begin{equation}
\frac{g}{g_0}=\sum_{N=-\infty}^{\infty}
\frac{h/\pi}{(\varepsilon-N-\frac12)^2+h^2}.
\end{equation}
The ladder has been extended below $N=0$ to make the sum periodic. At height $\varepsilon\gg1$ the added levels contribute a smooth background of about $\int_\varepsilon^\infty h\,du/(\pi u^2)=h/(\pi\varepsilon)$. For the electron gas below, $\varepsilon=18.2$ and $h=\frac12$, so this is 0.9\% of $g_0$.

The sum has period one in $\varepsilon$. Its $p$th Fourier coefficient is the Fourier transform of a single Lorentzian centred at $\frac12$:
\begin{equation}
c_p=(-1)^p e^{-2\pi|p|h}=(-1)^p e^{-|p|a},\qquad
a=\frac{\pi}{\omega_c\tau_q}.
\end{equation}
The sign comes from the centre at $\frac12$, and the exponential is the inverse of the transform in the previous section. Put $q=e^{-a}$ and $y=-qe^{2\pi i\varepsilon}$. Summing the geometric series gives
\begin{align}
\frac{g}{g_0}&=\mathrm{Re}\Big(1+2\sum_{p=1}^\infty y^p\Big)
=\mathrm{Re}\,\frac{1+y}{1-y}=\frac{1-|y|^2}{|1-y|^2}\nonumber\\
&=\frac{1-q^2}{1+q^2+2q\cos2\pi\varepsilon}
=\frac{\sinh a}{\cosh a+\cos2\pi\varepsilon}.
\label{dos}
\end{align}
The last step divides numerator and denominator by $2q$. The peaks, at half-integer $\varepsilon$, have height $\sinh a/(\cosh a-1)=\coth(a/2)$. The valleys, at integer $\varepsilon$, have height $\tanh(a/2)$.

There are two simple limits. For $\omega_c\tau_q\ll1$, $a$ is large and
\begin{equation}
\frac{g}{g_0}\approx1-2e^{-\pi/\omega_c\tau_q}\cos2\pi\varepsilon .
\end{equation}
The exponential is the Dingle factor. One orbit takes $2\pi/\omega_c$, and the amplitude that survives it is $\exp[-(2\pi/\omega_c)/(2\tau_q)]=e^{-a}$; the oscillation measures the amplitude left to interfere after a closed orbit. For $\omega_c\tau_q\gg1$, $a$ is small: the peaks rise as $2\omega_c\tau_q/\pi$ and the valleys fall as $\pi/(2\omega_c\tau_q)$, so the levels separate.

At $B_*$, $a=\pi$. The first harmonic has amplitude $2e^{-\pi}=0.086$, the peaks reach 1.090 and the valleys 0.917. Although spacing equals width, the density of states is still within about 9\% of a constant. The function varies smoothly through $B_*$, which marks a crossover and not a threshold.

\section{Why the mobility cannot supply the lifetime}

Let $W(\theta)$ be the elastic scattering rate per unit angle, even in $\theta$. In a weak electric field the angular part $f(\phi)$ of the classical distribution obeys, up to a common factor,
\begin{equation}
\omega_c\frac{df}{d\phi}+\int W(\theta)\,[f(\phi)-f(\phi-\theta)]\,d\theta=\cos\phi .
\end{equation}
Try $f=A\cos\phi+C\sin\phi$. Because $W$ is even, the integral of $W(\theta)\cos(\phi-\theta)$ is $\cos\phi\int W\cos\theta\,d\theta$, and likewise for the sine. The collision term therefore equals $f/\tau_{tr}$, where
\begin{equation}
\frac1{\tau_{tr}}=\int W(\theta)(1-\cos\theta)\,d\theta,
\qquad \frac1{\tau_q}=\int W(\theta)\,d\theta .
\end{equation}
Matching cosines and sines gives
\begin{equation}
\omega_cC+\frac{A}{\tau_{tr}}=1,\qquad
-\omega_cA+\frac{C}{\tau_{tr}}=0
\quad\Rightarrow\quad
\tan\theta_H=\frac CA=\omega_c\tau_{tr}=\mu B,
\end{equation}
with mobility $\mu=e\tau_{tr}/m$. Small-angle collisions hardly turn the current, but they count fully in $1/\tau_q$.

For $\mu=10^4$ cm$^2$/Vs $=1$ m$^2$/Vs, $\tau_{tr}=m\mu/e=1.14$ ps, which is 11.4 times $\tau_q$. The condition $\mu B=1$ is met at 1.0 T, far below $B_*$. As a test, the angular equation was solved numerically at $B_*$ for $\tau_q=0.1$ and 0.3 ps, with $\tau_{tr}$ held fixed by adjusting the angular spread of $W$. Both cases gave $\tan\theta_H=11.37$. In this classical model the Hall angle carries no information on $\tau_q$.

\section{What a gallium nitride electron gas adds}

Consider the electron gas at a GaN heterojunction, with sheet density $n=10^{13}$ cm$^{-2}$ and the mobility above. The measuring temperature is 2 K. Filling two spin states up to the Fermi energy gives
\begin{equation}
E_F=\frac{n}{g_0}=\frac{\pi\hbar^2n}{m}=119.7\ \mathrm{meV},\qquad
\frac{E_F}{\hbar\omega_c}=18.2\ \text{ at } B_* .
\end{equation}
Temperature, spin and uneven density each shift the phase $2\pi\varepsilon$ of the first harmonic. If the shifts $\alpha,\beta,\ldots$ are independent and symmetric about zero, the sine averages vanish and $\langle\cos(2\pi\varepsilon+\alpha+\beta+\cdots)\rangle=\cos2\pi\varepsilon\,\langle\cos\alpha\rangle\langle\cos\beta\rangle\cdots$. The damping factors multiply.

\paragraph{Temperature.} A linear response averages over the Fermi edge. With $u=(E-E_F)/k_BT$ and $c=2\pi k_BT/\hbar\omega_c$, the factor is
\begin{equation}
I=\int_{-\infty}^{\infty}\frac{e^{icu}\,e^u}{(1+e^u)^2}\,du .
\end{equation}
Moving the contour up by $2\pi i$ multiplies the integrand by $e^{-2\pi c}$ and encloses the double pole at $u=i\pi$. Near it, with $u=i\pi+v$, the thermal weight is $-1/v^2$ plus regular terms, so the residue is $-ice^{-\pi c}$. Hence $I(1-e^{-2\pi c})=2\pi c\,e^{-\pi c}$, or
\begin{equation}
I=\frac{X}{\sinh X},\qquad X=\pi c=\frac{2\pi^2k_BT}{\hbar\omega_c}.
\end{equation}
At 2 K, $k_BT=0.172$ meV, $X=0.52$ and the factor is 0.957. At 300 K, with $\tau_q$ held fixed, it is $3\times10^{-32}$. Meeting $\omega_c\tau_q=1$ is therefore not enough to see oscillations in a warm sample.

\paragraph{Spin.} The two spin ladders are displaced by $\pm g\mu_BB/2$, which shifts the phase by $\pm\pi g\mu_BB/\hbar\omega_c$. Since $\mu_B=e\hbar/2m_e$, the factor is $\cos(\pi gm/2m_e)$, independent of field. For $g=2$ it is 0.809.

\paragraph{Density spread.} Let the local density have a Gaussian spread of 1\%, a chosen value. Then $E_F/\hbar\omega_c$ has standard deviation $\sigma=0.01\times18.2=0.182$, and the Gaussian average of the phase gives $e^{-(2\pi\sigma)^2/2}=e^{-2\pi^2\sigma^2}=0.52$. The high filling turns a small spread into a strong loss.

Together,
\begin{equation}
0.0864\times0.957\times0.809\times0.521=0.035 .
\end{equation}
This is the thermally and spatially averaged density-of-states modulation at $B_*$. It is not a prediction of the resistance amplitude, which also depends on how scattering follows the density of states.

If 1\% modulation is taken as the detection limit, oscillations begin at 7.2 T for uniform density and at 9.0 T with the spread; the latter is $\omega_c\tau_q=0.79$. As a test of the product, the density of states (\ref{dos}) was averaged jointly over temperature, spin and density at 8.99 T, and its first harmonic came out as 0.01.

\section{Where the constant width fails}

The constant lifetime can be compared with the self-consistent Born approximation for short-range scatterers. There the self-energy is proportional to the local Green function, which the levels themselves shape. In units of $\hbar\omega_c$, with $z=\varepsilon-\Sigma$,
\begin{equation}
\Sigma=s\sum_N\frac1{z-N-\frac12}=-\pi s\tan\pi z .
\end{equation}
The sum is taken symmetrically over the extended ladder. Far above the real axis $\tan\pi z\to i$, and $\Sigma$ must reduce to $-i/(2\omega_c\tau_q)$, so $s=1/(2\pi\omega_c\tau_q)$. Therefore
\begin{equation}
z=\varepsilon+\frac{\tan\pi z}{2\omega_c\tau_q},\qquad
\frac g{g_0}=\mathrm{Im}\tan\pi z .
\end{equation}

At $B_*$ the numerical solution has peaks of 1.072 and valleys of 0.882, against 1.090 and 0.917 before. Its first harmonic is unchanged at 0.0864. To see why, put $w=e^{2\pi iz}$, so that $\tan\pi z=i(1-w)/(1+w)=i(1-2w+2w^2-\cdots)$. Exponentiating the equation for $z$ gives
\begin{equation}
w=x\,e^{2aw-2aw^2+\cdots},\qquad x=e^{-a}e^{2\pi i\varepsilon},
\end{equation}
and hence $w=x+2ax^2+\cdots$. Inserting this,
\begin{equation}
\frac g{g_0}=\mathrm{Re}\left[1-2x+(2-4a)x^2+\cdots\right].
\end{equation}
Each power of $x$ is a separate harmonic, so self-consistency leaves the first one alone wherever this series converges. The second changes sign, because $2-4a<0$ at $a=\pi$. At both peak and valley $x^2$ is positive, so both are lowered. An analysis based on the first harmonic is thus safer here than one based on peak heights.

At strong field the two pictures part. Near one isolated level, at offset $\delta$, $G=1/(\delta-sG)$, or $sG^2-\delta G+1=0$. The solution is complex for $|\delta|<2\sqrt s$, which gives a finite half-width
\begin{equation}
2\sqrt s\,\hbar\omega_c=\hbar\sqrt{\frac{2\omega_c}{\pi\tau_q}} .
\end{equation}
It grows as $\sqrt B$, whereas the Lorentzian width is constant. A mobility eleven times larger than $\tau_q$ alone would suggest points to small-angle scattering, but this changes the Born result little. For a Gaussian-correlated potential with $\tau_{tr}/\tau_q=11.4$, whose correlation length is about 0.4 of the magnetic length, the same equation solved level by level at $B_*$ gives peaks of 1.07, valleys of 0.88 and a first harmonic near 0.082. The Born approximation itself needs a correlation length well below the magnetic length, a condition met only marginally here.

\section{Comparison with the real case}

The quick estimate and the spectral derivation give the same field, 11.4 T; the derivation adds that the modulation there is small and that weaker structure survives below it. A lifetime quoted as 0.1 ps hardly justifies three digits. At fixed mass, 0.08 ps gives 14.2 T and 0.12 ps gives 9.5 T, so ``about 11 T'' is the proper statement.

The mass, density, mobility and lifetime used are of the order found in GaN heterojunctions at low temperature, as rough typical values. Real layers break the assumption of uniform density. Suppose the 1\% spread is overlooked and its damping at $B_*$ is ascribed to scattering, with the thermal and spin factors correctly removed. The apparent exponent is then $\pi+0.65$ instead of $\pi$, the apparent lifetime is $0.1\,\pi/3.79=0.083$ ps, and the inferred crossover moves to 13.7 T. These values apply to the damping read at the single field $B_*$. A slope fitted against $1/B$ near $B_*$ picks up twice the extra exponent, $\pi+1.31$, and gives an apparent lifetime of about 0.071 ps, because the density exponent is quadratic in $1/B$. The field dependence can separate the two causes: the logarithm of the Dingle factor is linear in $1/B$, while that of the density factor goes as $1/B^2$.

The mass can also depend on energy. In a two-band model with gap $E_g$, $E(1+E/E_g)=\gamma$, where $\gamma=\hbar^2k^2/2m$ and $m$ is the band-edge mass. Solving the quadratic and differentiating,
\begin{equation}
E=\frac{E_g}2\left(\sqrt{1+\frac{4\gamma}{E_g}}-1\right),\qquad
\frac{dE}{dk}=\frac{\hbar^2k/m}{\sqrt{1+4\gamma/E_g}} .
\end{equation}
The field turns $\mathbf k$ at the rate $\omega_c=evB/\hbar k$ with $v=\hbar^{-1}dE/dk$, so the cyclotron mass is $\hbar k/v=m\sqrt{1+4\gamma/E_g}$. At the Fermi wave vector $\gamma=119.7$ meV; with $E_g=3.4$ eV the in-plane energy alone makes the mass grow by 7\% and the field 12.1 T. A confined electron also carries kinetic energy normal to the plane; the same two-band model solved in the well described below gives a growth of about 12\% and a field near 12.7 T. This correction applies if 0.2 is the band-edge mass. If 0.2 was measured as the cyclotron mass at this density, it is already included.

Finally, a single occupied subband was assumed. With relative permittivity 10, the field confining the gas falls from $en/\epsilon$ at the interface to zero beyond the electrons; its mean is $en/2\epsilon=0.9$ MV/cm. A triangular well with this slope and a hard wall has its first two levels 203 meV apart, above the 120 meV Fermi energy. This overstates the spacing, because the second state reaches farther out, where the field is weaker than its mean. If the electrons' own field is the only confinement, the second level can fall below the Fermi energy, and a second set of Landau levels with its own lifetime appears. A self-consistent hard-wall Hartree well without residual field has a spacing of about 98 meV and holds about 9\% of the electrons in the second subband. A residual field in the GaN layer raises that level again; in this model the second subband is still occupied at 0.1 MV/cm and empty at 0.3 MV/cm. A single subband therefore remains an assumption, to be checked by a self-consistent calculation of the well or by looking for a second oscillation period.

\section*{Numbers as computed}
\begin{verbatim}
mass / electron mass: 0.20
quantum lifetime: 0.10 ps
sheet density: 1.0e+13 cm^-2
mobility: 10000 cm^2/Vs
temperature: 2.0 K
g factor: 2.0
band gap: 3.4 eV
relative permittivity: 10.0
relative density spread: 1.0 %
B_star: 11.37 T
B_star if lifetime is 0.08 ps: 14.21 T
B_star if lifetime is 0.12 ps: 9.48 T
angular frequency at B_star: 1.000e+13 rad/s
orbits per second: 1.592 THz
angle turned in one lifetime: 1.00000 rad
field for one orbit per lifetime: 71.4 T
level spacing, grid: 6.5821 meV
level full width, transform: 6.5821 meV
magnetic length: 7.61 nm
first harmonic of DOS at B_star: 0.0864
DOS peak / zero-field DOS: 1.0903
DOS valley / zero-field DOS: 0.9171
transport lifetime: 1.137 ps
transport / quantum lifetime: 11.37
field where mobility*B = 1: 1.00 T
Hall tangent, tau_q 0.1 ps: 11.371
Hall tangent, tau_q 0.3 ps: 11.371
Fermi energy: 119.7 meV
Fermi energy / level spacing: 18.18
thermal energy at 2 K: 0.1723 meV
thermal factor at 2 K: 0.9568
thermal energy at 300 K: 25.85 meV
thermal factor at 300 K: 3.3e-32
Zeeman splitting: 1.316 meV
spin factor: 0.8090
density-spread factor: 0.5206
DOS modulation, all factors: 0.0348
1% modulation, uniform density: 7.18 T
1% modulation, spread density: 8.99 T
wt at 1% modulation, spread: 0.791
nonparabolic mass growth: 1.0681
B_star with that growth: 12.15 T
Born first harmonic: 0.0864
Born DOS peak: 1.0715
Born DOS valley: 0.8823
mean well field: 0.905 MV/cm
subband spacing: 202.9 meV
\end{verbatim}
